# Average-of-configuration Hartree–Fock and its preservation of symmetry

## Definitions and conventions

Hartree atomic units are used. The Hamiltonian is a no-pair two-component one,

$$H=\sum_k h(k)+\sum_{k<l}\frac{1}{r_{kl}},$$

where $h$ is Hermitian and may contain spin–orbit coupling. The one-electron functions are spinors, each holding at most one electron. An orthonormal set of them is divided into three classes:

- $n_c$ closed spinors $i,j$, filled in every determinant;
- $M$ open spinors $t,u$, which share $N$ electrons;
- virtual spinors $a$, empty in every determinant. (The plain letter $\alpha$ below is a coupling coefficient, not a spinor.)

We take $M\ge2$ and $1\le N\le M$. The configuration consists of all $\binom MN$ determinants obtained by placing the $N$ electrons in the open spinors. The projectors on the three classes are $P_C$, $P_O$ and $P_V$.

Let $\Pi$ exchange two electrons and let $w=r_{12}^{-1}(1-\Pi)$. The antisymmetrized integral is $\langle pq||rs\rangle=\langle pq|w|rs\rangle$. The Coulomb-minus-exchange field of a one-electron operator $P$ is

$$G[P]=\mathrm{tr}_2\,[\,w\,(1\otimes P)\,],\qquad \langle p|G[P]|q\rangle=\sum_{r}\langle pr||qr\rangle ,$$

the second form holding when $P=\sum_r|r\rangle\langle r|$. This field is linear in $P$. Since $w$ is unchanged when the two electrons are interchanged, $\mathrm{tr}(G[P]Q)=\mathrm{tr}(G[Q]P)$.

Finally, $h'=h+G[P_C]$ is the one-electron operator in the field of the closed shell, and

$$f=\frac NM,\qquad \alpha=\frac{M(N-1)}{N(M-1)} .$$

## Theorem

**(a) Energy.** The equally weighted mean energy of the configuration is

$$E=\mathrm{tr}\big[(h+\tfrac12G[P_C])P_C\big]+f\,\mathrm{tr}(h'P_O)+\tfrac12\alpha f^2\,\mathrm{tr}(G[P_O]P_O).$$

**(b) Stationarity.** Define

$$F_C=h'+\tfrac{N}{M}G[P_O],\quad F_O=h'+\tfrac{N-1}{M-1}G[P_O],\quad F_X=h'+\tfrac{N}{M-1}G[P_O].$$

For $N<M$, $E$ is stationary under all rotations of the spinors if and only if

$$P_VF_CP_C=0,\qquad P_VF_OP_O=0,\qquad P_OF_XP_C=0 .$$

For $N=M$ the third condition is absent.

**(c) Symmetry.** Let $g$ be a spatial symmetry or time reversal that leaves $h$ and the Coulomb interaction unchanged. If $P_C$ and $P_O$ commute with $g$ at the start of the self-consistent iteration, they do so at every later step, provided that the selection of closed and open spinors never cuts through a degenerate level.

The proviso matters. The theorem says that a symmetry present in the starting projectors is preserved; it says nothing about the outcome when the start is not invariant or when the selection cuts through a degenerate level.

## Lemma 1: occupation averages

Let $n_t$ be 1 if a determinant contains $t$, and 0 otherwise. Over the configuration,

$$\langle n_t\rangle=f,\qquad \langle n_tn_u\rangle=\alpha f^2\quad(t\ne u).$$

*Proof.* If $t$ is filled, the other $N-1$ electrons are distributed over $M-1$ spinors. Therefore

$$\langle n_t\rangle=\binom{M-1}{N-1}\Big/\binom MN=\frac NM .$$

For $N\ge2$, if both $t$ and $u$ are filled, $N-2$ electrons remain for $M-2$ spinors, so

$$\langle n_tn_u\rangle=\binom{M-2}{N-2}\Big/\binom MN=\frac{N(N-1)}{M(M-1)} .$$

For $N=1$ no pair can be filled, and the last expression is zero as required. On the other side,

$$\alpha f^2=\frac{M(N-1)}{N(M-1)}\,\frac{N^2}{M^2}=\frac{N(N-1)}{M(M-1)} .\qquad\blacksquare$$

The coefficient $\alpha$ is thus the ratio of the true pair probability to the product $f^2$ that independent occupations would give.

## Proof of (a)

The energy of one determinant is the sum of $h_{pp}$ over its spinors plus half the sum of $\langle pq||pq\rangle$ over its pairs of indices. We separate closed from open indices. The closed–open terms occur twice in the double sum, which cancels the factor one half:

$$E_D=\sum_i h_{ii}+\tfrac12\sum_{ij}\langle ij||ij\rangle+\sum_t n_t\Big(h_{tt}+\sum_i\langle ti||ti\rangle\Big)+\tfrac12\sum_{t\ne u}n_tn_u\langle tu||tu\rangle .$$

The bracket is $h'_{tt}$. Averaging with Lemma 1 gives

$$E=\mathrm{tr}\big[(h+\tfrac12G[P_C])P_C\big]+f\sum_t h'_{tt}+\tfrac12\alpha f^2\sum_{t\ne u}\langle tu||tu\rangle .$$

Because $\langle tt||tt\rangle=0$, the terms $t=u$ may be added to the last sum, which then equals $\mathrm{tr}(G[P_O]P_O)$. $\blacksquare$

**Remark 1: the mean as a trace.** The mean of the diagonal elements of $H$ over the determinants is the trace of $H$ in the configuration space divided by the dimension of that space. A unitary mixing of the open spinors changes the determinants but maps this space onto itself, so $E$ does not change. For the same reason $E$ is the mean of the energies found by diagonalizing $H$ within the configuration, and the lowest of these cannot lie above $E$.

**Remark 2: why plain fractional occupation differs.** Setting $\alpha=1$ while keeping $f$ adds

$$\Delta=\tfrac12f^2(1-\alpha)\,\mathrm{tr}(G[P_O]P_O),\qquad 1-\alpha=\frac{N(M-1)-M(N-1)}{N(M-1)}=\frac{M-N}{N(M-1)} .$$

With $A=|tu\rangle-|ut\rangle$ we have $\langle tu||tu\rangle=\tfrac12\langle A|r_{12}^{-1}|A\rangle\ge0$. Hence $\Delta\ge0$: independent occupations count too many filled pairs.

## Proof of (b)

We vary the projectors in (a). The linearity and symmetry of $G$ remove the factors one half from the quadratic terms:

$$\delta E=\mathrm{tr}\big[(h+G[P_C]+fG[P_O])\,\delta P_C\big]+f\,\mathrm{tr}\big[(h+G[P_C]+\alpha fG[P_O])\,\delta P_O\big].$$

Since $\alpha f=(N-1)/(M-1)$, this is

$$\delta E=\mathrm{tr}(F_C\,\delta P_C)+f\,\mathrm{tr}(F_O\,\delta P_O).$$

*Closed–virtual rotation.* Let $\delta|i\rangle=\epsilon\sum_a z_{ai}|a\rangle$ with small real $\epsilon$. Then $\delta P_O=0$ and $\delta P_C=\epsilon\sum_{ai}(z_{ai}|a\rangle\langle i|+\text{h.c.})$, so

$$\delta E=2\epsilon\,\mathrm{Re}\sum_{ai}z_{ai}^*\langle a|F_C|i\rangle .$$

The complex numbers $z_{ai}$ are arbitrary, so every element $\langle a|F_C|i\rangle$ must vanish.

*Open–virtual rotation.* The same steps give $\delta E=2\epsilon f\,\mathrm{Re}\sum_{at}z_{at}^*\langle a|F_O|t\rangle$. As $f>0$, the elements of $F_O$ must vanish.

*Closed–open rotation.* Let $\delta|i\rangle=\epsilon\sum_t z_{ti}|t\rangle$. Orthonormality requires $\delta|t\rangle=-\epsilon\sum_i z_{ti}^*|i\rangle$. What the closed space gains the open space loses, $\delta P_O=-\delta P_C$, and

$$\delta E=\mathrm{tr}\big[(F_C-fF_O)\,\delta P_C\big].$$

The operator in the bracket is

$$F_C-fF_O=(1-f)h'+f\Big(1-\frac{N-1}{M-1}\Big)G[P_O]=(1-f)h'+\frac NM\,\frac{M-N}{M-1}\,G[P_O].$$

With $1-f=(M-N)/M$ the last coefficient is $(1-f)N/(M-1)$. Therefore

$$F_C-fF_O=(1-f)F_X .$$

For $N<M$ the prefactor is not zero and the closed–open block of $F_X$ must vanish. For $N=M$ it is zero: all open spinors are filled, and mixing them with closed ones leaves the determinant unchanged up to a phase. Any rotation is, to first order, a sum of these three kinds and of rotations within a class, which leave the projectors unchanged. The conditions are therefore also sufficient. $\blacksquare$

**Remark 3: reading the operators.** A closed electron meets all $N$ open electrons, spread over $M$ spinors. For an open electron,

$$\langle t|F_O|t\rangle=h'_{tt}+\frac{N-1}{M-1}\sum_{u\ne t}\langle tu||tu\rangle ,$$

so it meets the $N-1$ others, spread over the $M-1$ other spinors. The weight in $F_X$ can be read in the same way. Mixing a closed spinor $i$ with an open spinor $t$ changes only the determinants in which $t$ is empty, a fraction $1-f$ of all. In these the $N$ open electrons are spread over the other $M-1$ spinors, each filled with probability $N/(M-1)$. The term $u=t$ adds nothing to $\langle t|G[P_O]|i\rangle$, because $\langle tt||it\rangle=0$. Hence $\langle t|F_X|i\rangle$ is the mean of the single-determinant Fock element over the determinants with $t$ empty, and $1-f$ is their share of the configuration.

**Remark 4: removal energy.** Keep the spinors fixed and write $S_1=\mathrm{tr}(h'P_O)$, $S_2=\mathrm{tr}(G[P_O]P_O)$. From (a),

$$E(N)-E(N-1)=\frac{S_1}{M}+\frac{N(N-1)-(N-1)(N-2)}{2M(M-1)}S_2=\frac{S_1}{M}+\frac{N-1}{M(M-1)}S_2 .$$

The right side is $\mathrm{tr}(F_OP_O)/M$, the mean open-spinor energy of $F_O$. It is thus minus the configuration-averaged ionization energy without relaxation. For $N=1$, $E(0)$ means the closed core alone.

## The self-consistent iteration

The three conditions can be collected in one Hermitian operator,

$$R=P_CF_CP_C+P_OF_OP_O+P_VF_CP_V+\big(P_VF_CP_C+P_VF_OP_O+P_OF_XP_C+\text{h.c.}\big).$$

For $N<M$, $E$ is stationary if and only if the bracket vanishes, that is, if $R$ commutes with $P_C$, $P_O$ and $P_V$. One diagonalizes $R$, takes the lowest $n_c$ eigenvectors as closed and the next $M$ as open, and repeats. This ordering suits a case in which the three groups are separated in energy; otherwise the spinors must be selected by their character. For $N=M$ the closed–open block may be taken from $F_C=F_O$.

The first three terms of $R$ are a choice. They fix the canonical spinors and their energies within each class, but do not enter the stationarity conditions.

## Lemma 2: the field follows the density

For a unitary or antiunitary one-electron symmetry $g$ of the interaction,

$$g\,G[P]\,g^{-1}=G[gPg^{-1}].$$

*Proof.* First let $g=U$ be unitary, with $U\otimes U$ commuting with $w$. Spatial operations have this property, because they leave $r_{12}$ unchanged, act on spin alone otherwise, and treat both electrons alike. We insert $w=(U\otimes U)w(U^\dagger\otimes U^\dagger)$ and use $(U^\dagger\otimes U^\dagger)(1\otimes UPU^\dagger)=(1\otimes P)(U^\dagger\otimes U^\dagger)$:

$$G[UPU^\dagger]=\mathrm{tr}_2\big[(U\otimes U)\,w\,(1\otimes P)(U^\dagger\otimes U^\dagger)\big]=U\,G[P]\,U^\dagger .$$

In the last step the factors acting on electron 2 cancel by cyclicity of the trace over that electron.

Time reversal is $T=i\sigma_yK_0$, where $K_0$ is complex conjugation in the position–spin basis. In that basis $w$ is real, so conjugating $G[P]$ amounts to conjugating $P$: $K_0G[P]K_0=G[K_0PK_0]$. The remaining factor $i\sigma_y$ is unitary, acts on spin alone and is covered by the first case. An antiunitary symmetry that combines $T$ with a spatial operation follows by applying the two results in turn. $\blacksquare$

## Proof of (c)

Suppose that $P_C$ and $P_O$ commute with $g$. Then so does $P_V=1-P_C-P_O$. By Lemma 2, $G[P_C]$ and $G[P_O]$ commute with $g$. With $ghg^{-1}=h$, the same follows for $F_C$, $F_O$ and $F_X$, whose coefficients are real, and for $R$.

If $R\psi=\varepsilon\psi$, then $Rg\psi=gR\psi=\varepsilon g\psi$. This holds for antiunitary $g$ as well, because $\varepsilon$ is real. Each eigenspace of $R$ is therefore mapped onto itself. The new projectors are sums of projectors on complete eigenspaces, by the proviso, and so commute with $g$. Induction over the iterations completes the proof. Extrapolating $R$ from earlier iterations with real coefficients does not disturb the argument. $\blacksquare$

**Corollary: Kramers pairs.** For one electron $T^2=-1$. Antiunitarity means $\langle T\chi|T\phi\rangle=\langle\phi|\chi\rangle$; with $\chi=\psi$ and $\phi=T\psi$ it gives

$$-\langle T\psi|\psi\rangle=\langle T\psi|\psi\rangle ,$$

so $\psi$ and $T\psi$ are orthogonal. When $T$ is a symmetry as in (c), it maps each eigenspace of $R$ onto itself, and it maps the span of $\psi$ and $T\psi$ onto itself because $T^2=-1$. Since $T$ preserves orthogonality, it also maps the orthogonal complement of that span within the eigenspace onto itself. Removing one pair after another exhausts the eigenspace, which therefore has even dimension and a basis of Kramers pairs. The same argument applies to the range of an invariant $P_O$. A time-reversal-invariant open shell therefore has even $M$. The number $N$ may be odd: the averaged density is invariant although no single determinant of an odd number of electrons is.

**Remark 5: what can fail.** An external magnetic field changes $h$ under $T$, and (c) then says nothing about Kramers symmetry. With spin–orbit coupling, rotations must act on space and spin together. An open set that contains part of a degenerate level violates the proviso, and (c) then guarantees nothing. Which symmetries are lost depends on the part taken: a single Kramers pair $\psi$, $T\psi$ from the level still gives a projector that commutes with $T$. An example is $p_z$ with both spins, taken from a p level without spin–orbit coupling, whose projector commutes with $T$ but not with all rotations. Finally, a symmetric stationary point is stationary also against variations that lower the symmetry, but the theorem does not show that it is a minimum. A solution of lower symmetry and lower mean energy is not excluded.

**Remark 6: density functionals.** Part (a) rests on an energy that is quadratic in the occupation numbers. A general exchange–correlation functional is not, and its value at the averaged density is not the mean of its values for the determinants. The symmetry argument does carry over if the functional's potential obeys the relation of Lemma 2.

## Limiting cases

For $N=1$, $\alpha=0$ and $F_O=h'$: a single open electron has no interaction with itself, even though its density is spread over $M$ spinors.

For $N=M$, $f=\alpha=1$ and $F_C=F_O=h+G[P_C+P_O]$, the ordinary closed-shell operator.

For one hole, $N=M-1$,

$$\alpha=\frac{M(M-2)}{(M-1)^2}=1-\frac1{(M-1)^2},$$

which is $0.96$ for a p shell. If $N$ and $M$ both grow at fixed $f$, $\alpha=(1-1/N)/(1-1/M)$ tends to 1, and occupations of different spinors become independent.

## Silicon, $3p^2$

The silicon atom has $n_c=12$ closed spinors and $N=2$ electrons in the $M=6$ spinors of $3p_{1/2}$ and $3p_{3/2}$. Here $h$ is a one-electron exact two-component (X2C) Hamiltonian with spin–orbit coupling, in a basis of 14 s and 10 p Gaussian exponents. The Coulomb interaction is left untransformed. Two-electron spin–orbit terms, other relativistic corrections to the interaction, d functions and dynamical correlation are left out. The exponents are even-tempered with ratio 2.7 and the nucleus is a point charge. The energies below illustrate this model and are not predictions of measured values. Their digits refer to this one basis and serve to test the identities; convergence with respect to the basis is not established.

The coefficients are $f=1/3$, $\alpha=0.6$ and $\alpha f^2=1/15$: one determinant in fifteen contains a given pair. At the converged spinors the core energy is $-288.560113$, $S_1=-3.547297$ and $S_2=9.394478$, all in $E_h$. Hence

$$E=-288.560113-\frac{3.547297}{3}+\frac{9.394478}{30}=-289.42940\ E_h .$$

The mean of fifteen separately computed determinant energies agrees, as do the corresponding means for every $N$ from 1 to 6. Setting $\alpha=1$ at the same spinors would raise the energy by $\tfrac12\cdot\tfrac19\cdot0.4\cdot9.394478=0.20877\ E_h$.

The removal energy of Remark 4 is $-3.547297/6+9.394478/30=-0.27807\ E_h$. It matches the weighted mean of the spinor energies, $-0.27899$ for the two $3p_{1/2}$ and $-0.27761\ E_h$ for the four $3p_{3/2}$ spinors. At these fixed spinors $E(3)$ lies $0.0351\ E_h$ above $E(2)$. This is no statement about the electron affinity, since neither relaxation nor correlation is included.

The gradient formulas in the proof of (b) were tested against finite differences of the enumerated mean at non-stationary spinors. All three kinds of rotation agree to the six decimals printed.

The iteration started from the closed ten-electron core, whose density is symmetric. Throughout it, the largest violation of Kramers or rotational symmetry in the matrix of $R$ stayed below $10^{-10}\ E_h$. For comparison, the six open spinors were mixed by a random unitary matrix. The mean energy did not change beyond rounding, while the sorted determinant energies moved by up to $0.012\ E_h$. The Fock matrix of one determinant built from two of the mixed spinors violates Kramers symmetry by $0.155\ E_h$. An open set cut to three of them gives a violation of $0.105\ E_h$ in $F_C$. These three figures belong to one random matrix, and the two violations are largest matrix elements in the orthogonalized basis. Other random mixings give smaller values, roughly $0.06$ to $0.15\ E_h$ for the single determinant and $0.04$ to $0.10\ E_h$ for the cut set. What matters is that they lie many orders of magnitude above the $10^{-10}\ E_h$ of the averaged operator.

Diagonalizing $H$ in the fifteen-dimensional configuration gives these levels:

| Degeneracy | Energy above lowest / cm$^{-1}$ |
|---|---|
| 1 | 0 |
| 3 | 99 |
| 5 | 290 |
| 5 | 8805 |
| 1 | 21718 |

The degeneracies are $2J+1$ for $J=0,1,2,2,0$. The spread within each level is below $10^{-12}\ E_h$, so the averaged spinors keep the rotational multiplets intact. The lowest level lies $0.0205\ E_h$ below the mean. The weighted mean of all fifteen energies returns $E$, as Remark 1 requires. These spinors make that mean stationary; they were not optimized for any one level. The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
Si 3p^2: closed spinors 12, M = 6, N = 2
basis: 14 s and 10 p exponents, 88 spinors, ratio 2.7
smallest exponents: s 0.08, p 0.06 bohr^-2
f = 0.333333, a = 0.600000, a f^2 = 0.066667
field weights: F_C 0.333333, F_O 0.200000, F_X 0.400000
one-electron ion 2p splitting: X2C 0.064047 Eh
one-electron ion 2p splitting: Dirac 0.064348 Eh
gradient at non-stationary spinors (Eh): numeric, formula
  closed-virtual: -0.288791, -0.288791
  open-virtual: 0.052746, 0.052746
  closed-open: 0.775436, 0.775436
SCF iterations 11, largest residual 9.9e-10 Eh
core energy -288.560113 Eh
tr(h' P_O) -3.547297 Eh, tr(G[P_O] P_O) 9.394478 Eh
N, determinants, f, a, enumerated mean, formula (Eh), fixed spinors
  1  6 0.1667 0.0000 -289.1513297 -289.1513297
  2 15 0.3333 0.6000 -289.4293966 -289.4293966
  3 20 0.5000 0.8000 -289.3943143 -289.3943143
  4 15 0.6667 0.9000 -289.0460827 -289.0460827
  5  6 0.8333 0.9600 -288.3847018 -288.3847018
  6  1 1.0000 1.0000 -287.4101718 -287.4101718
mean energy of 3p^2: -289.4293966 Eh
excess energy if a is set to 1: 0.208766 Eh
3s spinor energy -0.544971 Eh
3p1/2 energy (2 spinors) -0.278988 Eh
3p3/2 energy (4 spinors) -0.277607 Eh
mean 3p spinor energy -0.278067 Eh
E(N=2) - E(N=1), frozen spinors -0.278067 Eh
mixing open spinors: mean changes 5.7e-14 Eh
  sorted determinant energies change by up to 0.011923 Eh
symmetry errors of Fock matrix (Eh): Kramers, rotation
  average, worst iteration: 5.8e-11, 2.9e-11
  single determinant: 0.1550, 0.1051
  open set cut to 3 spinors: 0.1048, 0.0813
configuration levels: degeneracy, energy above lowest (Eh, cm^-1)
  1  0.0000000  0.0
  3  0.0004514  99.1
  5  0.0013208  289.9
  5  0.0401196  8805.2
  1  0.0989538  21717.9
lowest level -289.4498972 Eh, mean of 15 -289.4293966 Eh
largest spread within a level 1.7e-13 Eh
```
